**Best nanoparticle radius in a silicon-germanium alloy**

For spheres at fixed volume fraction $f$, with the cross section interpolated between Rayleigh scattering and $2\pi R^2$, the program finds the radius $R^*$ that minimizes the thermal conductivity $\kappa$. When grains of size $L$ limit the longest waves, the law under test is $R^*=9^{2/5}[9V\Gamma/(8\pi\delta^2)]^{3/10}L^{1/10}[2/(3f)]^{1/5}$, where $V$ is the atomic volume, $\Gamma$ the mass variance of the alloy and $\delta$ the density contrast of the spheres. The program asserts that partial waves reproduce both limits of the cross section, that a direct sum over wavevectors agrees with the conductivity integral, and that the example has a single interior minimum. It also asserts the closed form of $\kappa$ within 4 % at three radii (classical heat capacity), and both radius laws within 1 % in their limits. For Ge spheres in Si$_{0.5}$Ge$_{0.5}$ at 300 K, with $f=0.03$ and 10 µm grains, the output gives $R^*=2.4$ nm and $\kappa=3.0$ W/(m K), against 8.1 W/(m K) without particles. With the momentum-transfer cross section from partial waves the minimum is 4.9 W/(m K) at 2.0 nm, so in this example the interpolated model errs less in the radius than in the conductivity.

## Numerical check

```python
# Result under test: spheres of radius R at fixed volume fraction f in an alloy,
# with cross section 1/sigma = 1/(2 pi R^2) + 1/sigma_Rayleigh, give a minimum
# of the thermal conductivity kappa(R). If grains of size L limit long waves,
#   R* = 9^(2/5) [9 V Gamma/(8 pi d^2)]^(3/10) L^(1/10) [2/(3f)]^(1/5).
# V: atomic volume, Gamma: relative mass variance, d: relative density contrast,
# v: sound velocity, A w^4: alloy rate, B w^2: anharmonic rate, v/L: grain rate.
# Internal quantities are in SI units, except the masses (only ratios enter).
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import minimize_scalar
from scipy.special import spherical_jn, spherical_yn

nm = 1e-9
mass_si, mass_ge = 28.1, 72.6          # atomic mass units
lattice = 0.554 * nm                   # rough, Si0.5Ge0.5
v0, B0, L0, f0, T0 = 4000.0, 1e-16, 10e-6, 0.03, 300.0
V = lattice**3 / 8
mean_mass = (mass_si + mass_ge) / 2
Gamma = 0.5 * ((mass_si / mean_mass - 1)**2 + (mass_ge / mean_mass - 1)**2)
d0 = mass_ge / mean_mass - 1           # Ge sphere, same atomic volume


def alloy_A(v):
    return V * Gamma / (4 * np.pi * v**3)


def debye(v):
    return v * (6 * np.pi**2 / V)**(1 / 3)


def gamma_c(d):
    return (9 / (2 * d**2))**0.25


def interpolated(x, d=d0, structure=1.0):
    """Cross section / (pi R^2) at x = qR; structure scales the Rayleigh part."""
    rayleigh = structure * 4 * d**2 / 9 * x**4
    return 2 * rayleigh / (2 + rayleigh)


def particle_rate(w, R, f, v, eff):
    number_density = f / (4 * np.pi * R**3 / 3)
    return number_density * v * np.pi * R**2 * eff(w * R / v)


def total_rate(w, R, f=f0, v=v0, L=L0, B=B0, eff=interpolated, floor=False):
    rate = particle_rate(w, R, f, v, eff) + alloy_A(v) * w**4 + B * w**2 + v / L
    if floor:                          # mean free path at least one atomic spacing
        rate = np.minimum(rate, v / V**(1 / 3))
    return rate


def heat_weight(w, T):
    half = const.hbar * w / (2 * const.k * T)
    return (half / np.sinh(half))**2


log_grid = np.linspace(-21, 0, 6001)


def kappa(R, T=T0, classical=False, v=v0, **kw):
    w = debye(v) * np.exp(log_grid)
    weight = 1.0 if classical else heat_weight(w, T)
    y = w**2 * weight / total_rate(w, R, v=v, **kw)
    return const.k / (2 * np.pi**2 * v) * simpson(y * w, x=log_grid)


def optimum(low=0.3 * nm, high=100 * nm, function=kappa, **kw):
    logs = np.linspace(np.log(low), np.log(high), 90)
    values = np.array([function(np.exp(s), **kw) for s in logs])
    i = int(np.argmin(values))
    assert 0 < i < len(logs) - 1       # the minimum is interior
    res = minimize_scalar(lambda s: function(np.exp(s), **kw), method="bounded",
                          bounds=(logs[i - 1], logs[i + 1]),
                          options={"xatol": 1e-7})
    minima = np.sum((values[1:-1] < values[:-2]) & (values[1:-1] < values[2:]))
    return np.exp(res.x), res.fun, minima


# ---- exact scattering of a scalar wave by a sphere (partial waves) ----
def exact_efficiencies(x, density_ratio, stiffness_ratio=1.0):
    """Total and momentum-transfer cross sections divided by pi R^2."""
    l = np.arange(int(x + 4 * x**(1 / 3) + 6))
    z = x * np.sqrt(density_ratio / stiffness_ratio)
    j_in = spherical_jn(l, z)
    slope_in = stiffness_ratio * z * spherical_jn(l, z, derivative=True)
    top = x * spherical_jn(l, x, derivative=True) * j_in - slope_in * spherical_jn(l, x)
    bottom = x * spherical_yn(l, x, derivative=True) * j_in - slope_in * spherical_yn(l, x)
    phase = np.arctan(top / bottom)
    total = 4 / x**2 * np.sum((2 * l + 1) * np.sin(phase)**2)
    transfer = 4 / x**2 * np.sum((l[:-1] + 1) * np.sin(phase[:-1] - phase[1:])**2)
    return total, transfer


x_small = 0.02
tot, tra = exact_efficiencies(x_small, 1 + d0)
rayleigh_ratio = tot / (4 * d0**2 / 9 * x_small**4)
assert abs(rayleigh_ratio - 1) < 0.01 and abs(tra / tot - 1) < 0.01
x_large = np.linspace(250, 300, 101)
geometric_mean = np.mean([exact_efficiencies(x, 1 + d0)[0] for x in x_large])
assert abs(geometric_mean / 2 - 1) < 0.05   # slow edge corrections remain


def tabulated(stiffness_ratio):
    xs = np.geomspace(0.05, 300, 700)
    table = np.array([exact_efficiencies(x, 1 + d0, stiffness_ratio) for x in xs])

    def make(column):
        logs = np.log(table[:, column])

        def eff(x):
            inside = np.exp(np.interp(np.log(x), np.log(xs), logs))
            return np.where(x < xs[0], table[0, column] * (x / xs[0])**4, inside)
        return eff
    return make(0), make(1)


# ---- conductivity integral against a direct sum over wavevectors ----
n_side, R_test, L_test = 100, 2.5 * nm, 20 * nm
q_debye = debye(v0) / v0
step = 2 * q_debye / n_side
axis = (np.arange(n_side) + 0.5) * step - q_debye
qx, qy, qz = np.meshgrid(axis, axis, axis, indexing="ij")
q = np.sqrt(qx**2 + qy**2 + qz**2)
keep = q < q_debye
q, qx = q[keep], qx[keep]
terms = heat_weight(v0 * q, T0) * (v0 * qx / q)**2 / total_rate(v0 * q, R_test, L=L_test)
direct_sum = 3 * const.k * np.sum(terms) * (step / (2 * np.pi))**3
assert abs(direct_sum / kappa(R_test, L=L_test) - 1) < 0.02   # grid at sphere edge

# ---- radius that scatters one mode most ----
w_mode = 5e12
best = minimize_scalar(lambda s: -particle_rate(w_mode, np.exp(s), f0, v0, interpolated),
                       bounds=(np.log(0.1 * nm), np.log(100 * nm)), method="bounded",
                       options={"xatol": 1e-8})
R_mode = 3**0.25 * gamma_c(d0) * v0 / w_mode
assert abs(np.exp(best.x) / R_mode - 1) < 1e-4

# ---- the example: minimum, uniqueness, end limits, stationary balance ----
R_opt, k_min, minima = optimum()
assert minima == 1
k_matrix = kappa(nm, f=0.0)
assert k_min < k_matrix
assert abs(kappa(1e-12) / k_matrix - 1) < 1e-3
assert abs(kappa(0.1) / k_matrix - 1) < 1e-3
w = debye(v0) * np.exp(log_grid)
y4 = (w * R_opt / (v0 * gamma_c(d0)))**4
pull = (w**3 * heat_weight(w, T0) / total_rate(w, R_opt)**2
        * particle_rate(w, R_opt, f0, v0, interpolated) * (3 - y4) / (1 + y4))
larger = simpson(np.maximum(pull, 0), x=log_grid)
smaller = simpson(np.minimum(pull, 0), x=log_grid)
assert abs(larger + smaller) < 2e-3 * larger


# ---- two-window closed form ----
def window(a, B, b):
    return np.pi / (2 * np.sqrt(a) * np.sqrt(B + 2 * np.sqrt(a * b)))


def windows(R):
    A_particle = 3 * f0 * R**3 / (2 * gamma_c(d0)**4 * v0**3)
    G = 3 * f0 * v0 / (2 * R)
    A = alloy_A(v0)
    unit = const.k / (2 * np.pi**2 * v0)
    return (unit * window(A_particle, B0, v0 / L0), unit * window(A, B0, G),
            unit / (A * debye(v0)))


def kappa_closed(R):
    long_wave, short_wave, tail = windows(R)
    return long_wave + short_wave - tail


for R in (2.5 * nm, 4 * nm, 8 * nm):   # neglected: terms such as A/A_particle and v/(L G)
    assert abs(kappa_closed(R) / kappa(R, classical=True) - 1) < 0.04
R_closed, k_closed, _ = optimum(function=kappa_closed)
assert abs(R_closed / R_opt - 1) < 0.12


# ---- radius laws in their limits ----
def law_grain(f, L, d):
    return (9**0.4 * (9 * V * Gamma / (8 * np.pi * d**2))**0.3 * L**0.1
            * (2 / (3 * f))**0.2)


def law_bulk(f, v, B, d):
    return (v * (6 * np.sqrt(2) * gamma_c(d)**2)**(4 / 7) * alloy_A(v)**(3 / 7)
            * B**(-2 / 7) * (2 / (3 * f))**(1 / 7))


worst_grain = worst_bulk = 0.0
for f, v, d in ((0.03, 4000., d0), (0.01, 4000., d0), (0.03, 6000., d0), (0.03, 4000., 0.9)):
    def eff(x, d=d):
        return interpolated(x, d)
    found = optimum(f=f, v=v, B=0.0, L=1e3, eff=eff, classical=True)[0]
    worst_grain = max(worst_grain, abs(found / law_grain(f, 1e3, d) - 1))
    found = optimum(f=f, v=v, B=1e-19, L=np.inf, eff=eff, classical=True)[0]
    worst_bulk = max(worst_bulk, abs(found / law_bulk(f, v, 1e-19, d) - 1))
assert worst_grain < 0.01 and worst_bulk < 0.01
R_law = law_grain(f0, L0, d0)
assert kappa(R_law) / k_min - 1 < 0.02

# ---- sizes of neglected effects ----
radii = np.geomspace(0.5 * nm, 30 * nm, 600)
flat = radii[np.array([kappa(R) for R in radii]) < 1.05 * k_min]
exact_total, exact_transfer = tabulated(1.0)
_, soft_transfer = tabulated(0.88)
structure = 1 - f0 / (4 * np.pi / 3) * (4 * np.pi / 3) * 2**3   # excluded volume


def correlated(x):
    return interpolated(x, structure=structure)


cases = [
    ("exact total cross section", dict(eff=exact_total, high=20 * nm)),
    ("exact momentum-transfer", dict(eff=exact_transfer, high=20 * nm)),
    ("same, sphere 12 % softer", dict(eff=soft_transfer, high=20 * nm)),
    ("correlated positions, long-wave factor at all qR", dict(eff=correlated)),
    ("path >= atomic spacing", dict(floor=True)),
    ("grains 1 um", dict(L=1e-6)),
    ("no grain boundaries", dict(L=np.inf)),
    ("f = 1 %", dict(f=0.01)),
    ("900 K, B tripled", dict(T=900.0, B=3 * B0)),
]

long_wave, short_wave, tail = windows(R_opt)
A_ratio = f0 * (4 * np.pi * R_opt**3 / 3 / V) * d0**2 / Gamma
print(f"masses Si, Ge: {mass_si}, {mass_ge} u; lattice constant {lattice/nm:.3f} nm")
print(f"v = {v0:.0f} m/s, B = {B0:.1e} s, L = {L0*1e6:.0f} um, f = {f0}, T = {T0:.0f} K")
print(f"atomic volume V = {V/nm**3:.5f} nm^3")
print(f"density contrast d = {d0:.4f}, mass variance Gamma = {Gamma:.4f}")
print(f"alloy coefficient A = {alloy_A(v0):.3e} s^3")
print(f"Debye cutoff = {debye(v0):.3e} rad/s")
print(f"crossover gamma = {gamma_c(d0):.3f}; best qR of one mode = {3**0.25*gamma_c(d0):.3f}")
print(f"best radius for a mode at {w_mode:.1e} rad/s = {R_mode/nm:.3f} nm")
print(f"exact/Rayleigh cross section at qR = {x_small}: {rayleigh_ratio:.4f}")
print(f"exact sigma/(pi R^2), mean over qR 250-300: {geometric_mean:.3f}")
for x in (1.0, 3.0, 7.0):
    a, b = exact_efficiencies(x, 1 + d0)
    print(f"qR={x:.0f}: sigma/(pi R^2) interp {interpolated(x):.3f}, exact {a:.3f}, transfer {b:.3f}")
print(f"kappa without particles = {k_matrix:.2f} W/(m K)")
print(f"OPTIMUM radius = {R_opt/nm:.3f} nm = {R_opt/const.value('Bohr radius'):.1f} bohr")
print(f"MINIMUM kappa = {k_min:.3f} W/(m K), ratio to matrix {k_min/k_matrix:.3f}")
print(f"kappa within 5 % of minimum for R = {flat[0]/nm:.2f} to {flat[-1]/nm:.2f} nm")
for R in (1 * nm, 5 * nm, 10 * nm, 20 * nm):
    print(f"kappa at R = {R/nm:.0f} nm: {kappa(R):.3f} W/(m K)")
print(f"A_particle/A at optimum = {A_ratio:.1f}")
print(f"mode whose best radius is the optimum R: {3**0.25*gamma_c(d0)*v0/R_opt:.3e} rad/s")
print(f"long-wave term {long_wave:.3f}, short-wave {short_wave:.3f}, tail {tail:.3f} W/(m K)")
print(f"two-window optimum: R = {R_closed/nm:.3f} nm, kappa = {k_closed:.3f} W/(m K)")
print(f"grain law: R = {R_law/nm:.3f} nm, kappa there = {kappa(R_law):.3f} W/(m K)")
print(f"large-crystal law: R = {law_bulk(f0, v0, B0, d0)/nm:.3f} nm")
print(f"largest law error in its limit: grain {worst_grain:.1e}, large crystal {worst_bulk:.1e}")
print(f"long-wave structure factor of the particles = {structure:.2f}")
for label, options in cases:
    R_case, k_case, _ = optimum(**options)
    matrix_options = {k: o for k, o in options.items() if k not in ("high", "eff")}
    matrix_options["f"] = 0.0
    k_bare = kappa(nm, **matrix_options)
    print(f"{label}: R = {R_case/nm:.2f} nm, kappa = {k_case:.2f}, bare {k_bare:.2f} W/(m K)")
print("finished without a failed check")
```

Printed output:

```
masses Si, Ge: 28.1, 72.6 u; lattice constant 0.554 nm
v = 4000 m/s, B = 1.0e-16 s, L = 10 um, f = 0.03, T = 300 K
atomic volume V = 0.02125 nm^3
density contrast d = 0.4419, mass variance Gamma = 0.1953
alloy coefficient A = 5.161e-42 s^3
Debye cutoff = 5.629e+13 rad/s
crossover gamma = 2.191; best qR of one mode = 2.883
best radius for a mode at 5.0e+12 rad/s = 2.307 nm
exact/Rayleigh cross section at qR = 0.02: 1.0000
exact sigma/(pi R^2), mean over qR 250-300: 2.046
qR=1: sigma/(pi R^2) interp 0.083, exact 0.073, transfer 0.064
qR=3: sigma/(pi R^2) interp 1.557, exact 0.813, transfer 0.200
qR=7: sigma/(pi R^2) interp 1.981, exact 3.027, transfer 0.285
kappa without particles = 8.06 W/(m K)
OPTIMUM radius = 2.438 nm = 46.1 bohr
MINIMUM kappa = 2.992 W/(m K), ratio to matrix 0.371
kappa within 5 % of minimum for R = 1.67 to 3.94 nm
kappa at R = 1 nm: 3.991 W/(m K)
kappa at R = 5 nm: 3.287 W/(m K)
kappa at R = 10 nm: 3.853 W/(m K)
kappa at R = 20 nm: 4.520 W/(m K)
A_particle/A at optimum = 85.6
mode whose best radius is the optimum R: 4.732e+12 rad/s
long-wave term 0.426, short-wave 3.310, tail 0.602 W/(m K)
two-window optimum: R = 2.644 nm, kappa = 3.127 W/(m K)
grain law: R = 2.603 nm, kappa there = 2.996 W/(m K)
large-crystal law: R = 3.902 nm
largest law error in its limit: grain 3.7e-04, large crystal 3.2e-04
long-wave structure factor of the particles = 0.76
exact total cross section: R = 3.47 nm, kappa = 2.94, bare 8.06 W/(m K)
exact momentum-transfer: R = 2.00 nm, kappa = 4.90, bare 8.06 W/(m K)
same, sphere 12 % softer: R = 2.41 nm, kappa = 4.47, bare 8.06 W/(m K)
correlated positions, long-wave factor at all qR: R = 2.64 nm, kappa = 3.06, bare 8.06 W/(m K)
path >= atomic spacing: R = 2.44 nm, kappa = 3.18, bare 8.25 W/(m K)
grains 1 um: R = 1.81 nm, kappa = 2.72, bare 5.46 W/(m K)
no grain boundaries: R = 4.15 nm, kappa = 3.63, bare 11.40 W/(m K)
f = 1 %: R = 2.95 nm, kappa = 4.18, bare 8.06 W/(m K)
900 K, B tripled: R = 2.42 nm, kappa = 2.79, bare 5.51 W/(m K)
finished without a failed check
```
